# Constrained RPA: partial screening and the recovery of the full interaction

## A uniform medium

In a uniform medium, a potential with wave vector $q$ induces a density with the same wave vector. At fixed $q$ and frequency $\omega$, the Coulomb interaction and the polarization are then plain numbers. In Gaussian units $v=4\pi e^2/q^2$. Let $P$ be the change of electron number density per unit of total potential energy.

An external potential energy $\phi_{\rm ext}$ produces a total $\phi=\phi_{\rm ext}+vP\phi$, because the induced density $P\phi$ adds its own Coulomb potential. Hence $\phi=\phi_{\rm ext}/(1-vP)$, and the screened interaction is
$$W=\frac{v}{1-vP},\qquad \frac1W=\frac1v-P .$$

Now let $P=P_t+P_r$, a target part and the rest. If the rest alone responds, the interaction is
$$U=\frac{v}{1-vP_r},\qquad \frac1U=\frac1v-P_r .$$
Subtracting $P_t$ from the last equation gives $1/U-P_t=1/v-P=1/W$, so
$$W=\frac{U}{1-UP_t}.$$
Polarizations add in the inverse interaction. Dielectric functions multiply: $1-vP=(1-vP_r)(1-UP_t)$. The second factor contains $U$, since target electrons interact through a medium that is already polarized.

In a molecule or crystal $v$, $P_t$ and $P_r$ are operators that do not commute, and $v/(1-vP_r)$ has no meaning until an order is fixed. Two derivations of the general result follow.

## The polarization and its division

Take a closed-shell system with a finite set of real orbitals $\psi_i$ and fixed energies $\varepsilon_i$, from a Kohn-Sham Hamiltonian with kinetic term $-\hbar^2\nabla^2/2m$. The mass enters nowhere else. For an occupied orbital $i$ and an empty orbital $a$, define
$$\Delta_{ia}=\varepsilon_a-\varepsilon_i>0,\qquad b_{ia}(\mathbf r)=\psi_i(\mathbf r)\psi_a(\mathbf r).$$
Write $(f|\phi)=\int f\phi\,d^3r$, and $(f|A|g)$ for the double integral with a kernel $A(\mathbf r,\mathbf r')$.

Apply a total potential energy $\phi(\mathbf r)\cos\omega t$. To first order, orbital $i$ becomes $e^{-i\varepsilon_it/\hbar}[\psi_i+\sum_a c_a\psi_a]$, with
$$i\hbar\dot c_a=\Delta_{ia}c_a+(b_{ia}|\phi)\cos\omega t .$$
Splitting the cosine into two exponentials gives the steady solution
$$c_a=-\frac{(b_{ia}|\phi)}2\left[\frac{e^{-i\omega t}}{\Delta_{ia}-\hbar\omega}+\frac{e^{i\omega t}}{\Delta_{ia}+\hbar\omega}\right].$$
Its real part is $-(b_{ia}|\phi)\cos\omega t\;\Delta_{ia}/[\Delta_{ia}^2-(\hbar\omega)^2]$. The density changes by $2\,{\rm Re}\,c_a\,b_{ia}$ for each spin. Mixing among occupied orbitals cancels in the density, because the orbitals stay orthonormal. With two spins,
$$P=\sum_s|b_s)\,\chi_s\,(b_s|,\qquad \chi_s=\frac{4\Delta_s}{(\hbar\omega)^2-\Delta_s^2},\tag{1}$$
where $s$ stands for a pair $ia$.

Choose a set of target orbitals. $P_t$ collects the terms of (1) in which both orbitals belong to the target. $P_r=P-P_t$ collects all other terms, including transitions between a target orbital and an outside one.

In the random-phase approximation (RPA) used here, the induced density acts back through its Coulomb potential alone. With $v=e^2/|\mathbf r-\mathbf r'|$, a test density $\rho$ of electron-like charge produces $\phi=v\rho+vP\phi$. Defining $W$ by $\phi=W\rho$,
$$W=v+vPW,\qquad W=(1-vP)^{-1}v.\tag{2}$$
If target transitions are forbidden to respond, the same argument gives
$$U=v+vP_rU,\qquad U=(1-vP_r)^{-1}v.\tag{3}$$
This fixes the meaning of the fraction $v/(1-vP_r)$.

## First derivation: factorizing the dielectric operator

Equation (3) is equivalent to $(1-vP_r)U=v$. Use it in the product
$$\begin{aligned}(1-vP_r)(1-UP_t)&=1-vP_r-(1-vP_r)UP_t\\&=1-vP_r-vP_t=1-vP .\end{aligned}\tag{4}$$
The inverse of a product is the product of inverses in reversed order, so
$$W=(1-vP)^{-1}v=(1-UP_t)^{-1}(1-vP_r)^{-1}v .$$
The last two factors are $U$. Therefore
$$W=(1-UP_t)^{-1}U,\qquad W=U+UP_tW.\tag{5}$$
The inverse of $v$ was never needed.

The inverses of $1-vP_r$ and $1-vP$ must exist; by (4), that of $1-UP_t$ then exists too. On the imaginary frequency axis, $\omega=i\xi/\hbar$ with $\xi$ a real energy, they do. There $\chi_s=-4\Delta_s/(\xi^2+\Delta_s^2)<0$. Suppose $\phi=vP\phi$ and set $n=P\phi$. Then $(n|\phi)=(n|v|n)\ge0$, because a Coulomb self-energy is not negative. But also $(n|\phi)=\sum_s\chi_s(b_s|\phi)^2\le0$. Both must vanish, so every $(b_s|\phi)$ is zero, hence $n=0$ and $\phi=vn=0$. With finitely many transitions, an operator $1-vP$ that annihilates no nonzero function is invertible. The same argument holds for $P_r$.

On the real axis the inverses fail at isolated frequencies, where $U$ or $W$ has a pole. At $\hbar\omega=\Delta_s$ the polarization itself diverges and (2) to (5) are to be read as limits; $W$ need not diverge there, since by (9) below its poles can lie only at the energies $E_k$.

## Second derivation: minimizing in two stages

Stay on the imaginary axis, where all $\chi_s<0$; $\xi=0$ is the static case. Give each transition a real amplitude $x_s$, so that the induced density is $\sum_sx_sb_s$, and consider
$$F[x;\rho]=\tfrac12\Big(\rho+\sum_sx_sb_s\Big|v\Big|\rho+\sum_sx_sb_s\Big)-\sum_s\frac{x_s^2}{2\chi_s}.\tag{6}$$
The first term is the Coulomb energy of test and induced density together. The second is positive and is the cost of polarizing the independent electrons. At $\xi=0$ this is an energy; at other $\xi$ it is a quadratic function with the same structure. The cost makes it strictly convex, so it has one minimum.

Setting $\partial F/\partial x_s=0$ gives
$$x_s=\chi_s(b_s|\phi),\qquad \phi=v\Big(\rho+\sum_{s'}x_{s'}b_{s'}\Big),$$
which is $\phi=v\rho+vP\phi$, so $\phi=W\rho$. To find the minimum value, insert $x_s^2/\chi_s=x_s(b_s|\phi)$ in (6):
$$F_{\min}=\tfrac12\Big(\rho+\sum_sx_sb_s\Big|\phi\Big)-\tfrac12\sum_sx_s(b_s|\phi)=\tfrac12(\rho|W|\rho).\tag{7}$$

The minimum can also be taken in two stages. First hold the target amplitudes fixed and minimize over the rest. The rest sees $\sigma=\rho+\sum_{s\in t}x_sb_s$ as its test density. By (7), with $P_r$ in place of $P$, this stage gives
$$\min_{x_r}F=\tfrac12(\sigma|U|\sigma)-\sum_{s\in t}\frac{x_s^2}{2\chi_s}.$$
This is (6) again, with $U$ in place of $v$ and the target transitions alone. The steps to (7) used no property of $v$ except that it is symmetric and gives non-negative quadratic forms. $U$ shares both. It is symmetric because $(1-vP_r)v=v(1-P_rv)$ implies $(1-vP_r)^{-1}v=v(1-P_rv)^{-1}$, and $(\sigma|U|\sigma)$ is twice the minimum of a non-negative function. The second stage therefore gives $\tfrac12(\rho|(1-UP_t)^{-1}U|\rho)$.

Minimizing in stages does not change the minimum, so this equals $\tfrac12(\rho|W|\rho)$ for every $\rho$. Two symmetric operators with the same quadratic form are equal, which proves (5) on the imaginary axis.

The minimum also orders the interactions. Setting some amplitudes to zero is an allowed trial choice and cannot lower the minimum, so
$$(\rho|v|\rho)\ge(\rho|U|\rho)\ge(\rho|W|\rho).\tag{8}$$
This concerns a density interacting with itself. An interaction between two different densities need not follow this order.

To reach real frequencies, put $z=(\hbar\omega)^2$ and $x_s=2\sqrt{\Delta_s}\,y_s$. The condition $x_s/\chi_s=(b_s|\phi)$, multiplied by $2\sqrt{\Delta_s}$, becomes
$$\begin{aligned}\sum_{s'}(z\delta_{ss'}-C_{ss'})y_{s'}&=2\sqrt{\Delta_s}\,(b_s|v|\rho),\\ C_{ss'}&=\Delta_s^2\delta_{ss'}+4\sqrt{\Delta_s}\,(b_s|v|b_{s'})\sqrt{\Delta_{s'}} .\end{aligned}$$
$C$ is real, symmetric and positive, with eigenvalues $E_k^2$. Solving for $y$ in its eigenvectors gives
$$(\rho|W|\rho)=(\rho|v|\rho)+\sum_k\frac{g_k^2}{z-E_k^2},\tag{9}$$
with real $g_k$. With the target transitions left out of $C$, the same formula gives $U$. Both sides of (5) are thus rational functions of $z$. They agree for all $z\le0$, so they agree wherever they are defined.

## What a target model needs to know

Because $P_t$ contains target products alone, matrix elements of (5) between target products $A$ and $B$ form a closed set:
$$(A|W|B)=(A|U|B)+\sum_{s\in t}(A|U|b_s)\,\chi_s\,(b_s|W|B).$$
A model that knows $U(\omega)$ on target products and the target transition energies, and treats them in RPA, returns the full $W$ on those products.

Take two target orbitals, an occupied $\pi$ and an empty $\pi^*$, with one transition $b=\psi_\pi\psi_{\pi^*}$. Define site orbitals $L,R=(\psi_\pi\pm\psi_{\pi^*})/\sqrt2$, assumed equivalent by symmetry. Since $L^2-R^2=2b$, we have $b=(L^2-R^2)/2$. Let
$$U_0=(L^2|U|L^2),\qquad U_1=(L^2|U|R^2),\qquad D=\tfrac12(U_0-U_1).$$
Then
$$(b|U|b)=\tfrac14(2U_0-2U_1)=D,\qquad (L^2|U|b)=D,\qquad (R^2|U|b)=-D .$$
With $A=b$, the closed equation gives $(b|W|B)=(b|U|B)/(1-\chi D)$. Putting this back,
$$W_0=U_0+\frac{\chi D^2}{1-\chi D},\qquad W_1=U_1-\frac{\chi D^2}{1-\chi D}.\tag{10}$$
The sum $W_0+W_1=U_0+U_1$ is unchanged, because the target transition moves charge between the sites and cannot respond to a potential that is the same on both. The difference is screened:
$$W_0-W_1=2D+\frac{2\chi D^2}{1-\chi D}=\frac{2D}{1-\chi D}.$$

## Ethylene

The example is planar ethylene with C–C distance 1.33 Å, C–H distance 1.09 Å and C–H bonds at 60° to the C–C axis. It uses PBE orbitals in the cc-pVDZ basis. Of 320 transitions, one is the target $\pi\to\pi^*$ and 46 connect the target with the rest. The numbers belong to this level of theory, which leaves out vertex corrections, self-consistency in $GW$ and basis-set convergence.

The static interactions are

| | on-site (eV) | intersite (eV) |
|---|---|---|
| bare $v$ | 14.89 | 8.31 |
| $U$ | 11.26 | 7.16 |
| $W$ | 10.07 | 8.35 |

The last row follows from the second. The gap is $\Delta=5.91$ eV, so $\chi=-4/\Delta=-0.677\ {\rm eV}^{-1}$. With $D=2.05$ eV, $1-\chi D=2.39$ and
$$\frac{\chi D^2}{1-\chi D}=\frac{-0.677\times2.05^2}{2.39}\ {\rm eV}=-1.19\ {\rm eV}.$$
Equation (10) gives $W_0=11.26-1.19=10.07$ eV and $W_1=7.16+1.19=8.35$ eV. In Gaussian units, $U_0=1.80\times10^{-11}$ erg and $W_0=1.61\times10^{-11}$ erg.

The numerical check also obtains these values without the formulas for $U$ and $W$. It places a small test charge on $L$ and iterates the Hartree response, once with the $\pi$–$\pi^*$ density response blocked and once with it free.

Target screening raises the intersite interaction, here slightly above its bare value. An electron-like charge on $L$ pushes target electrons towards $R$, where they repel a second electron. This is the positive term $-\chi D^2/(1-\chi D)$ in $W_1$. It does not conflict with (8), which orders the on-site column.

At imaginary frequency $\xi=100$ eV, $U_0=14.53$ eV and $W_0=14.51$ eV. Both approach the bare value, since $\chi_s\to0$ as $\xi\to\infty$.

An excitation that moves charge between the sites appears where the difference $W_0-W_1=2D/(1-\chi D)$ diverges, at $1-\chi D=0$. (The sum $W_0+W_1$ keeps the poles of $U_0+U_1$.) Inserting $\chi$ gives
$$(\hbar\Omega)^2=\Delta^2+4\Delta D(\Omega).$$
At the full RPA excitation with the largest $\pi$–$\pi^*$ weight, $D=1.92$ eV, and the right side gives
$$\hbar\Omega=\sqrt{5.91^2+4\times5.91\times1.92}\ {\rm eV}=8.96\ {\rm eV},$$
equal to the excitation energy found by diagonalizing $C$ with all transitions. The static value of $D$ gives 9.13 eV, too high by 2% of the full result. The direction follows from (9) applied to $U$ with $\rho=b$: below its first pole, $D$ falls as $z$ grows. The lowest pole of $U$ that couples to $b$ lies at 11.31 eV, above the excitation.

Three changes to the procedure break the identity:

- **Screening $U$ with all of $P$.** This counts $P_r$ twice and gives a static $W_0$ of 9.30 eV instead of 10.07 eV.
- **Dropping the target–rest transitions from $P_r$.** They then appear in neither part, and the static $W_0$ becomes 10.34 eV.
- **Using $U(0)$ at another frequency.** At $\xi=10$ eV this gives $W_0=10.72$ eV, while the full value is 11.12 eV.

## What each derivation assumes

The factorization assumes a linear relation between total potential and induced density, a division $P=P_t+P_r$, and the inverses in (2) and (3). It uses neither the sign of $P_r$ nor its form (1). It therefore also covers a division in which $P_t$ is built from modified target orbitals and $P_r$ is whatever remains. In that case $P_r$ may lose its definite sign, and the inverse of $1-vP_r$ has to be checked even on the imaginary axis.

The minimization assumes more: symmetric operators and negative $\chi_s$ in both parts. By (1), the signs are right on the imaginary axis, at zero frequency, and at real frequencies with $\hbar\omega$ below the smallest $\Delta_s$. Higher real frequencies are reached through the rational form (9), which is derived here for a finite set of transitions. In return it supplies the ordering (8) and a direct picture of $U$: the interaction left after the rest has relaxed around a fixed target density.

Neither derivation shows that RPA is accurate. Equation (5) says that the division loses nothing when the target is afterwards treated in RPA with the full frequency dependence of $U$. If the target model is solved by a better method, its screened interaction will in general differ from the RPA $W$, and (5) does not measure the quality of that result.

## Values computed for the example and the checks

```
C-C distance 1.33 angstrom, C-H distance 1.09 angstrom
angle of C-H bond to the C-C axis 60 degrees
orbitals 48, occupied 8, transitions 320
target transitions 1
target-rest transitions 46
|x| of site orbital centre 0.731 angstrom
pi-pi* Kohn-Sham gap Delta 5.9102 eV
static chi of target transition -0.67680 1/eV
bare v0 14.8881 eV, v1 8.3110 eV
static U0 11.2588 eV, U1 7.1575 eV
static D = (U0-U1)/2 2.0507 eV
static 1 - chi D 2.3879 (no unit)
static W0 10.0669 eV, W1 8.3494 eV (full RPA)
sums: U0+U1 18.4163 eV, W0+W1 18.4163 eV
differences: U0-U1 4.1014 eV, W0-W1 1.7176 eV
static U0 1.8039e-11 erg, W0 1.6129e-11 erg
finite field, target blocked: U0 11.2588 eV, U1 7.1575 eV
finite field, free: W0 10.0669 eV, W1 8.3494 eV
imaginary frequency 0 eV: U0 11.2588, U1 7.1575, W0 10.0669, W1 8.3494 eV
imaginary frequency 10 eV: U0 11.7208, U1 7.3868, W0 11.1245, W1 7.9832 eV
imaginary frequency 30 eV: U0 13.1120, U1 7.9270, W0 12.9525, W1 8.0864 eV
imaginary frequency 100 eV: U0 14.5283, U1 8.2668, W0 14.5054, W1 8.2897 eV
full RPA excitation with largest pi-pi* weight 8.9639 eV
its pi-pi* weight 0.9555 (no unit)
D at that excitation energy 1.9213 eV
excitation from dynamic U 8.9639 eV
excitation from static U 9.1329 eV
excitation from bare v 10.6148 eV
lowest pole of U coupled to the pi-pi* pair 11.3136 eV
wrong: U screened by all of P, static W0 9.3026 eV
wrong: target-rest transitions dropped, static U0 11.6186 eV
wrong: target-rest transitions dropped, static W0 10.3374 eV
wrong: static U at imaginary frequency 10 eV, W0 10.7168 eV
```
